# Periodic Virial of a Machine-Learned Potential from Edge Vectors under Strain: a program that tests the result

```python
"""
Periodic virial of a many-body machine-learned potential.

Result under test: for E = sum_i U_i({r_ij}), with r_ij the edge vector from
atom i to a neighbour or periodic image j, and g_ij = dU_i/dr_ij,
    W_ab = -dE/d(strain_ab) = - sum_i sum_j (g_ij)_a (r_ij)_b .
The potential pressure is trace(W) / (3 V).
No absolute position enters. Lengths are in nm and energies in eV.
Cell vectors are the rows of 'cell'. Species: 0 = Bi, 1 = Te.

The potential is a network with a fixed random hidden layer and a fitted
output layer, trained on total energies of a model many-body reference.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

rng = np.random.default_rng(7)
EV = const.e
GPA = EV / 1e-27 / 1e9                 # one eV/nm^3 expressed in GPa
KB = const.k / EV                      # eV/K
CUTOFF = 0.70                          # nm
CENTRES = np.array([0.22, 0.32, 0.42, 0.54])
WIDTH = 0.08
LATTICE = 0.61
DISPLACEMENT = 0.015
TEMPERATURE = 500.0
HIDDEN = 30
SPECIES = np.array([0] * 8 + [1] * 12)


def find_edges(pos, cell):
    """All directed edges within the cutoff, every image counted."""
    inverse = np.linalg.inv(cell)
    reach = np.ceil(CUTOFF * np.linalg.norm(inverse, axis=0) + 0.5).astype(int)
    frac = pos @ inverse
    delta = frac[None, :, :] - frac[:, None, :]
    delta -= np.rint(delta)
    images = np.array(list(itertools.product(
        *[range(-n, n + 1) for n in reach])), dtype=float)
    vec = (delta[:, :, None, :] + images) @ cell
    dist = np.sqrt((vec**2).sum(axis=-1))
    keep = (dist < CUTOFF) & (dist > 1e-9)
    i, j, _ = np.nonzero(keep)
    return i, j, vec[keep], dist[keep]


def switch(r):
    return (1 - (r / CUTOFF)**8)**3


def reference_energy(pos, cell, species):
    """Pair repulsion plus square-root many-body bonding."""
    i, j, _, r = find_edges(pos, cell)
    strength = np.where(species[i] == species[j], 0.20, 0.16)
    stretch = r / 0.31 - 1
    repulsion = strength * np.exp(-10 * stretch) * switch(r)
    bonding = 1.4**2 * np.exp(-5 * stretch) * switch(r)
    return repulsion.sum() - np.sqrt(
        np.bincount(i, bonding, minlength=len(pos))).sum()


def descriptors(pos, cell, species):
    """Rotation-invariant descriptors and the pieces needed for gradients."""
    i, j, vec, r = find_edges(pos, cell)
    n_atoms, n_edges = len(pos), len(r)
    u = vec / r[:, None]
    gauss = np.exp(-((r[:, None] - CENTRES) / WIDTH)**2)
    fc = switch(r)[:, None]
    x = (r / CUTOFF)[:, None]
    dfc = -24 * x**7 * (1 - x**8)**2 / CUTOFF
    radial = gauss * fc
    dradial = gauss * dfc - 2 * (r[:, None] - CENTRES) / WIDTH**2 * radial
    kind = np.eye(2)[species[j]]
    phi = (radial[:, :, None] * kind[:, None, :]).reshape(n_edges, -1)
    dphi = (dradial[:, :, None] * kind[:, None, :]).reshape(n_edges, -1)
    gather = np.zeros((n_atoms, n_edges))
    gather[i, np.arange(n_edges)] = 1
    channels = phi.shape[1]
    uu = (u[:, :, None] * u[:, None, :]).reshape(n_edges, 9)
    scalar = gather @ phi
    vector = (gather @ (phi[:, :, None] * u[:, None, :]).reshape(
        n_edges, -1)).reshape(n_atoms, channels, 3)
    tensor = (gather @ (phi[:, :, None] * uu[:, None, :]).reshape(
        n_edges, -1)).reshape(n_atoms, channels, 3, 3)
    q = np.concatenate([scalar, (vector**2).sum(-1),
                        (tensor**2).sum((-1, -2))], axis=1)
    return q, (i, j, vec, r, u, phi, dphi, vector, tensor)


def snapshot(strain):
    """Rocksalt 3x1x1 cell, 4 of 12 cation sites empty, atoms displaced."""
    grid = np.array(list(itertools.product(range(6), range(2), range(2))))
    parity = grid.sum(axis=1) % 2
    cations = rng.permutation(grid[parity == 1])[:8]
    sites = np.vstack([cations, grid[parity == 0]]) * LATTICE / 2
    deform = np.eye(3) + strain
    cell = np.diag([3 * LATTICE, LATTICE, LATTICE]) @ deform.T
    return sites @ deform.T + DISPLACEMENT * rng.normal(size=(20, 3)), cell


def random_strain():
    return rng.uniform(-0.04, 0.04) * np.eye(3) + 0.01 * rng.normal(size=(3, 3))


# ---- training on total energies only
N_TRAIN, N_HELD = 400, 100
data = [snapshot(random_strain()) for _ in range(N_TRAIN + N_HELD)]
targets = np.array([reference_energy(p, c, SPECIES) for p, c in data])
all_q = np.array([descriptors(p, c, SPECIES)[0] for p, c in data])
n_desc = all_q.shape[2]
centre = np.array([all_q[:N_TRAIN, SPECIES == s].mean((0, 1)) for s in (0, 1)])
scale = np.array([all_q[:N_TRAIN, SPECIES == s].std((0, 1)) for s in (0, 1)])
inner = rng.normal(size=(2, HIDDEN, n_desc)) * 0.5 / np.sqrt(n_desc)
shift = 0.5 * rng.normal(size=(2, HIDDEN))


def hidden_layer(q, species):
    z = (q - centre[species]) / scale[species]
    return np.tanh(np.einsum('nhd,nd->nh', inner[species], z) + shift[species])


features = []
for q_config in all_q:
    h = hidden_layer(q_config, SPECIES)
    features.append(np.concatenate([h[SPECIES == s].sum(0) for s in (0, 1)]))
features = np.array(features)
f_mean, e_mean = features[:N_TRAIN].mean(0), targets[:N_TRAIN].mean()
f_train = features[:N_TRAIN] - f_mean
readout = np.linalg.solve(f_train.T @ f_train + 1e-3 * np.eye(2 * HIDDEN),
                          f_train.T @ (targets[:N_TRAIN] - e_mean))
weights = readout.reshape(2, HIDDEN)
atom_offset = (e_mean - f_mean @ readout) / len(SPECIES)


def ml_energy(pos, cell, species):
    h = hidden_layer(descriptors(pos, cell, species)[0], species)
    return (weights[species] * h).sum() + atom_offset * len(species)


def edge_gradients(pos, cell, species):
    """g_ij = dU_i/dr_ij by back-propagation, one vector per edge."""
    q, (i, j, vec, r, u, phi, dphi, vector, tensor) = descriptors(
        pos, cell, species)
    h = hidden_layer(q, species)
    du_dq = np.einsum('nh,nhd->nd', weights[species] * (1 - h**2),
                      inner[species]) / scale[species]
    a, b, c = np.split(du_dq, 3, axis=1)
    tensor_u = np.einsum('ecxy,ey->ecx', tensor[i], u)
    along = (a[i] + 2 * b[i] * np.einsum('ecx,ex->ec', vector[i], u)
             + 2 * c[i] * np.einsum('ecx,ex->ec', tensor_u, u))
    radial_part = (dphi * along).sum(1)[:, None] * u
    turn = np.einsum('ec,ecx->ex', phi, 2 * b[i][:, :, None] * vector[i]
                     + 4 * c[i][:, :, None] * tensor_u)
    transverse = (turn - (turn * u).sum(1)[:, None] * u) / r[:, None]
    return i, j, vec, radial_part, transverse


def virial_and_forces(pos, cell, species):
    i, j, vec, radial_part, transverse = edge_gradients(pos, cell, species)
    g = radial_part + transverse
    forces = np.zeros_like(pos)
    np.add.at(forces, i, g)
    np.add.at(forces, j, -g)
    return -g.T @ vec, forces


def strain_derivative(energy, pos, cell, species, move_atoms=True, step=1e-5):
    """-dE/d(strain_ab), nine independent central differences."""
    result = np.zeros((3, 3))
    for a, b in itertools.product(range(3), repeat=2):
        values = []
        for sign in (1, -1):
            deform = np.eye(3)
            deform[a, b] += sign * step
            new_pos = pos @ deform.T if move_atoms else pos
            values.append(energy(new_pos, cell @ deform.T, species))
        result[a, b] = -(values[0] - values[1]) / (2 * step)
    return result


def pressure(virial, cell):
    return np.trace(virial) / (3 * abs(np.linalg.det(cell))) * GPA


# ---- quality of the learned energy on unseen cells
predicted = (features[N_TRAIN:] - f_mean) @ readout + e_mean
held_error = np.sqrt(np.mean((predicted - targets[N_TRAIN:])**2))
held_spread = targets[N_TRAIN:].std()
assert held_error < 0.5 * held_spread

# ---- virial against strained energies, orthorhombic and sheared cells
pos, cell = snapshot(np.zeros((3, 3)))
shear = np.array([[0.01, 0.04, -0.02], [0.0, -0.02, 0.03], [0.01, 0.0, 0.01]])
pos_tri, cell_tri = snapshot(shear)
deviations = []
for p, c in ((pos, cell), (pos_tri, cell_tri)):
    formula = virial_and_forces(p, c, SPECIES)[0]
    numeric = strain_derivative(ml_energy, p, c, SPECIES)
    deviations.append(np.abs(formula - numeric).max())
    assert np.abs(numeric).max() > 0.1
    assert deviations[-1] < 1e-4       # difference step and rounding error
virial, forces = virial_and_forces(pos, cell, SPECIES)
volume = np.linalg.det(cell)

# ---- forces against displaced energies
force_numeric = np.zeros_like(pos)
for k, a in itertools.product(range(len(pos)), range(3)):
    plus, minus = pos.copy(), pos.copy()
    plus[k, a] += 1e-6
    minus[k, a] -= 1e-6
    force_numeric[k, a] = -(ml_energy(plus, cell, SPECIES)
                            - ml_energy(minus, cell, SPECIES)) / 2e-6
force_deviation = np.abs(forces - force_numeric).max()
assert force_deviation < 1e-4

# ---- position-force sum, its missing cell term, and relabelling of one atom
position_sum = forces.T @ pos
cell_term = strain_derivative(ml_energy, pos, cell, SPECIES, move_atoms=False)
assert np.abs(position_sum + cell_term - virial).max() < 2e-4
mover = int(np.argmax(np.abs(forces[:, 0])))
pos_relabelled = pos.copy()
pos_relabelled[mover] += cell[0]
virial_new, forces_new = virial_and_forces(pos_relabelled, cell, SPECIES)
position_sum_new = forces_new.T @ pos_relabelled
assert np.abs(virial_new - virial).max() < 1e-7
assert np.abs(position_sum_new - position_sum).max() > 1e-2

# ---- symmetry from rotation invariance, and the two atomic partitions
i, j, vec, radial_part, transverse = edge_gradients(pos, cell, SPECIES)
g = radial_part + transverse
edge_terms = -g[:, :, None] * vec[:, None, :]
by_centre, by_neighbour = np.zeros((20, 3, 3)), np.zeros((20, 3, 3))
np.add.at(by_centre, i, edge_terms)
np.add.at(by_neighbour, j, edge_terms)
asym_centre = np.abs(by_centre - by_centre.transpose(0, 2, 1)).max()
asym_neighbour = np.abs(by_neighbour - by_neighbour.transpose(0, 2, 1)).max()
assert asym_centre < 1e-8
partition_gap = np.abs(np.trace(by_centre - by_neighbour,
                                axis1=1, axis2=2)).max() / 3
radial_only = -radial_part.T @ vec
transverse_effect = np.abs(radial_only - virial).max()

# ---- force-free crystal: two-atom rocksalt cell, compressed
half = 0.60 / 2
small_cell = half * np.array([[0., 1, 1], [1, 0, 1], [1, 1, 0]])
small_pos = np.array([[half, 0, 0], [0, 0, 0]])
small_species = np.array([0, 1])
small_virial, small_forces = virial_and_forces(
    small_pos, small_cell, small_species)
small_numeric = strain_derivative(
    ml_energy, small_pos, small_cell, small_species)
assert np.abs(small_forces).max() < 1e-8
assert np.abs(small_virial - small_numeric).max() < 1e-4
assert abs(np.trace(small_numeric)) > 1e-2

# ---- kinetic part: momenta scale inversely to lengths under strain
momenta = np.sqrt(KB * TEMPERATURE) * rng.normal(size=(200000, 3))  # mass 1


def kinetic(stretch):
    return 0.5 * ((momenta / (1 + stretch))**2).sum() / len(momenta)


kinetic_virial = -(kinetic(1e-4) - kinetic(-1e-4)) / 2e-4 / 3
assert abs(kinetic_virial / (KB * TEMPERATURE) - 1) < 0.01  # sampling noise
density = len(pos) / volume
kinetic_pressure = density * KB * TEMPERATURE * GPA

# ---- effects left out or imperfectly learned
c6_atomic = 400.0                      # rough size, atomic units
hartree = const.physical_constants['Hartree energy in eV'][0]
bohr = const.physical_constants['Bohr radius'][0] * 1e9
c6 = c6_atomic * hartree * bohr**6
tail = quad(lambda r: 4 * np.pi * r**2 * (-c6 / r**6), CUTOFF, np.inf)[0]
# This tail energy starts with a jump at the fixed cutoff. Real dispersion is
# continuous there, and its pairs beyond the cutoff add twice this pressure.
tail_pressure = 0.5 * density**2 * tail * GPA
learned_p, reference_p = [], []
for _ in range(40):
    p, c = snapshot(np.zeros((3, 3)))
    learned_p.append(pressure(virial_and_forces(p, c, SPECIES)[0], c))
    reference_p.append(pressure(
        strain_derivative(reference_energy, p, c, SPECIES), c))
learned_p, reference_p = np.array(learned_p), np.array(reference_p)
reference_here = pressure(
    strain_derivative(reference_energy, pos, cell, SPECIES), cell)

# ---- one sample edge: a near neighbour with a large transverse gradient
near = np.linalg.norm(vec, axis=1) < 0.35
pick = int(np.argmax(np.where(near, np.linalg.norm(transverse, axis=1), -1)))


def row(values, digits=4):
    return ' '.join(f'{v:.{digits}f}' for v in values)


print(f'atoms: {len(pos)} (8 Bi, 12 Te); directed edges: {len(i)}')
print(f'self-image edges: {int((i == j).sum())}')
print(f'cell edges: {row(np.diag(cell), 3)} nm; cutoff {CUTOFF:.2f} nm')
print(f'volume: {volume:.4f} nm^3; per atom {volume / 20:.4f} nm^3')
print(f'displacement per component: {DISPLACEMENT:.3f} nm')
print(f'training cells {N_TRAIN}, held-out cells {N_HELD}')
print(f'descriptors per atom {n_desc}, hidden units per species {HIDDEN}')
print(f'held-out energy error: {held_error / 20 * 1000:.2f} meV/atom')
print(f'held-out energy spread: {held_spread / 20 * 1000:.2f} meV/atom')
for name, line in zip('xyz', virial):
    print(f'virial row {name}: {row(line)} eV')
print(f'virial trace: {np.trace(virial):.4f} eV')
print(f'potential pressure: {pressure(virial, cell) / GPA:.4f} eV/nm^3')
print(f'potential pressure: {pressure(virial, cell):.4f} GPa')
print(f'virial minus strain difference, orthorhombic: {deviations[0]:.1e} eV')
print(f'virial minus strain difference, sheared: {deviations[1]:.1e} eV')
print(f'force minus energy difference: {force_deviation:.1e} eV/nm')
print(f'sample edge: atom {i[pick]} to atom {j[pick]}')
print(f'sample edge vector: {row(vec[pick])} nm')
print(f'sample edge gradient: {row(g[pick])} eV/nm')
print(f'its radial part: {np.linalg.norm(radial_part[pick]):.4f} eV/nm')
print(f'its transverse part: {np.linalg.norm(transverse[pick]):.4f} eV/nm')
print(f'its term in the trace: {np.trace(edge_terms[pick]):.4f} eV')
print(f'largest virial change, transverse dropped: {transverse_effect:.4f} eV')
print(f'position-force sum as pressure: {pressure(position_sum, cell):.4f} GPa')
print(f'missing cell term as pressure: {pressure(cell_term, cell):.4f} GPa')
print(f'relabelled atom {mover}, x force {forces[mover, 0]:.4f} eV/nm')
print(f'position-force sum after: {pressure(position_sum_new, cell):.4f} GPa')
print(f'edge virial pressure after: {pressure(virial_new, cell):.4f} GPa')
print(f'atomic virial asymmetry, by centre: {asym_centre:.1e} eV')
print(f'atomic virial asymmetry, by neighbour: {asym_neighbour:.4f} eV')
print(f'largest atomic trace/3 gap of partitions: {partition_gap:.4f} eV')
print(f'two-atom crystal, largest force: {np.abs(small_forces).max():.1e} eV/nm')
print(f'two-atom crystal, lattice constant: {2 * half:.2f} nm')
print(f'two-atom crystal, pressure: {pressure(small_virial, small_cell):.4f} GPa')
print(f'reference pressure, same snapshot: {reference_here:.4f} GPa')
print(f'40 snapshots, mean learned pressure: {learned_p.mean():.4f} GPa')
print(f'40 snapshots, mean reference pressure: {reference_p.mean():.4f} GPa')
print(f'40 snapshots, spread of learned pressure: {learned_p.std():.4f} GPa')
rms_p = np.sqrt(np.mean((learned_p - reference_p)**2))
print(f'40 snapshots, rms learning error: {rms_p:.4f} GPa')
print(f'kinetic pressure at {TEMPERATURE:.0f} K: {kinetic_pressure:.4f} GPa')
print(f'sampled kinetic virial / kT: {kinetic_virial / KB / TEMPERATURE:.4f}')
print(f'rough C6: {c6_atomic:.0f} atomic units = {c6:.2e} eV nm^6')
print(f'dispersion tail with a jump at cutoff: {tail_pressure:.4f} GPa')
print('every check passed')
```

Printed output:

```
atoms: 20 (8 Bi, 12 Te); directed edges: 872
self-image edges: 80
cell edges: 1.830 0.610 0.610 nm; cutoff 0.70 nm
volume: 0.6809 nm^3; per atom 0.0340 nm^3
displacement per component: 0.015 nm
training cells 400, held-out cells 100
descriptors per atom 24, hidden units per species 30
held-out energy error: 24.82 meV/atom
held-out energy spread: 74.29 meV/atom
virial row x: 8.7512 2.0277 -0.9415 eV
virial row y: 2.0277 6.5751 1.8316 eV
virial row z: -0.9415 1.8316 5.2099 eV
virial trace: 20.5361 eV
potential pressure: 10.0528 eV/nm^3
potential pressure: 1.6106 GPa
virial minus strain difference, orthorhombic: 8.3e-08 eV
virial minus strain difference, sheared: 4.2e-08 eV
force minus energy difference: 1.1e-08 eV/nm
sample edge: atom 6 to atom 18
sample edge vector: -0.0084 -0.2575 -0.0171 nm
sample edge gradient: -0.3088 25.1357 -0.5810 eV/nm
its radial part: 25.0187 eV/nm
its transverse part: 2.5093 eV/nm
its term in the trace: 6.4595 eV
largest virial change, transverse dropped: 0.7858 eV
position-force sum as pressure: 2.0308 GPa
missing cell term as pressure: -0.4202 GPa
relabelled atom 2, x force 36.6373 eV/nm
position-force sum after: 7.2892 GPa
edge virial pressure after: 1.6106 GPa
atomic virial asymmetry, by centre: 5.6e-16 eV
atomic virial asymmetry, by neighbour: 0.6964 eV
largest atomic trace/3 gap of partitions: 4.2541 eV
two-atom crystal, largest force: 8.9e-16 eV/nm
two-atom crystal, lattice constant: 0.60 nm
two-atom crystal, pressure: 5.0046 GPa
reference pressure, same snapshot: 1.1855 GPa
40 snapshots, mean learned pressure: 1.1268 GPa
40 snapshots, mean reference pressure: 1.0726 GPa
40 snapshots, spread of learned pressure: 0.8997 GPa
40 snapshots, rms learning error: 0.7165 GPa
kinetic pressure at 500 K: 0.2028 GPa
sampled kinetic virial / kT: 0.9993
rough C6: 400 atomic units = 2.39e-04 eV nm^6
dispersion tail with a jump at cutoff: -0.2017 GPa
every check passed
```
